THE EQUIVALENT ISOTROPIC PLATE OF A TRANSVERSELY ISOTROPIC SPREADER

A transversely isotropic plate conducts heat with one conductivity, kr, in every direction in its plane and with another, kz, along its normal. We seek the conductivity and thickness of an isotropic plate whose heated face takes the same temperature, point by point, under the same source. At each line marked "Predict", work out your answer before reading on.

1. Premises and conventions

The coordinates x and y lie in the plane of the plate. The coordinate z runs along the normal, from the heated face at z = 0 to the back face at z = t. The outline is the region of the xy plane that the plate covers; it is bounded and connected, with a piecewise smooth edge and area A. The back face rests on a cold plate of uniform temperature, and θ(x, y, z) is the temperature rise above that of the cold plate. The heat flux density is the vector j = (jx, jy, jz).

P1. The state is steady, and no heat is generated inside the plate.

P2. Fourier's law holds with constant, positive conductivities: jx = −kr ∂θ/∂x, jy = −kr ∂θ/∂y and jz = −kz ∂θ/∂z.

P3. A prescribed flux density q(x, y), counted positive into the plate, crosses the heated face. It is zero outside the source.

P4. At the back face jz = hθ, with a constant, positive back coefficient h.

P5. The side wall is perpendicular to the faces and is adiabatic.

We admit temperature fields that are continuous up to the boundary, smooth inside the plate and have a square-integrable gradient.

2. The boundary-value problem

Predict. Which of the two conductivities appears in the field equation, which in the conditions on the faces, and which in the condition on the side wall?

By P1, conservation of energy requires div j = 0. Inserting P2 and taking the constant conductivities out of the derivatives gives

kr (∂²θ/∂x² + ∂²θ/∂y²) + kz ∂²θ/∂z² = 0.   (1)

Heat crosses both faces in the z direction, so P3 and P4 contain kz:

−kz ∂θ/∂z = q(x, y) at z = 0,   (2)

−kz ∂θ/∂z = hθ at z = t.   (3)

By P5 the outward normal ν of the side wall lies in the xy plane. The flux density through the wall is therefore −kr ∂θ/∂ν. Setting it to zero and dividing by kr leaves a condition with no conductivity in it:

∂θ/∂ν = 0 on the side wall.   (4)

An isotropic plate obeys the same four equations with kr and kz replaced by one value. Our task is to bring (1) to (4) into that form.

3. Stretching the normal coordinate

Predict. The source and the outline are to stay as they are, so we leave x and y alone. By what factor must z be stretched to turn (1) into Laplace's equation? If kr exceeds kz, does the plate become thicker or thinner?

Introduce a positive constant s, a new coordinate ζ = s z, and the same temperature field written in that coordinate:

Θ(x, y, ζ) = θ(x, y, ζ/s).

The derivatives with respect to x and y are unchanged. The chain rule gives

∂θ/∂z = s ∂Θ/∂ζ and ∂²θ/∂z² = s² ∂²Θ/∂ζ².

Equation (1) becomes

kr (∂²Θ/∂x² + ∂²Θ/∂y²) + kz s² ∂²Θ/∂ζ² = 0.

The three second derivatives have equal coefficients when kz s² = kr, that is, when

s = √(kr/kz).   (5)

Dividing by kr then leaves Laplace's equation,

∂²Θ/∂x² + ∂²Θ/∂y² + ∂²Θ/∂ζ² = 0.   (6)

The heated face stays at ζ = 0, and the back face moves to ζ = tₑ, where

tₑ = s t = t √(kr/kz).   (7)

If kr exceeds kz, then s exceeds 1 and the stretched plate is the thicker one.

4. The heated face fixes the conductivity

Predict. We have just divided by kr. Does this make kr the conductivity of the stretched plate?

It does not follow, because an isotropic plate of any constant conductivity obeys (6). The conductivity has to come from a condition that links a temperature gradient to a heat flux. Apply the chain rule to (2):

−kz s ∂Θ/∂ζ = q(x, y) at ζ = 0.

An isotropic plate of conductivity k under the same source obeys

−k ∂Θ/∂ζ = q(x, y) at ζ = 0.   (8)

The two conditions coincide when

k = kz s = kz √(kr/kz) = √(kr kz).   (9)

The required conductivity is the geometric mean of kr and kz. Since kr = kz s², it can also be written k = kr/s. The stretch leaves every element of area dx dy unchanged, so the same flux density q also means the same total power.

5. The back face and the side wall

Predict. The thickness and the conductivity have both changed. Must h be rescaled as well?

The left side of (3) has the same form as the left side of (2), and it transforms in the same way, into −kz s ∂Θ/∂ζ = −k ∂Θ/∂ζ. The right side contains the temperature itself, which the stretch carries over unchanged. Hence

−k ∂Θ/∂ζ = hΘ at ζ = tₑ.   (10)

This is the back condition of the isotropic plate with the original h.

A wall parallel to the z axis remains parallel to it after the stretch, and the derivative along its normal involves x and y but not z. Equation (4) therefore becomes

∂Θ/∂ν = 0 on the side wall.   (11)

Predict. Suppose that the side wall were cooled, so that −kr ∂θ/∂ν = hs θ with a side coefficient hs. Would hs carry over unchanged too?

No factor s arises from this derivative. To put k in front of it we must multiply the condition by k/kr = 1/s, which gives −k ∂Θ/∂ν = (hs/s) Θ. The side coefficient of the isotropic plate would have to be hs/s. Under P5 we have hs = 0, and the rescaling has no effect.

6. From the same equations to the same temperature

We have shown that Θ satisfies (6), (8), (10) and (11), the equations of an isotropic plate of conductivity k and thickness tₑ.

Predict. What remains to be proved before we may call Θ the temperature of that plate, and which premise will the proof need?

We must show that these equations have no second solution. Let w be the difference of two solutions. By linearity w obeys Laplace's equation, its normal derivative vanishes on the heated face and on the side wall, and −k ∂w/∂ζ = hw on the back face.

Because ∇²w = 0, we have div(w ∇w) = |∇w|². Multiply by k, integrate over the stretched plate and use the divergence theorem:

k ∫ |∇w|² dV = ∮ w k (∂w/∂ν) dS,

where ν now denotes the outward normal on the whole boundary. The heated face and the side wall contribute nothing to the surface integral. On the back face the outward normal points along +ζ, so k ∂w/∂ν = −hw there. It follows that

k ∫ |∇w|² dV + h ∫ w² dS = 0,

with the second integral taken over the back face. Neither term can be negative, so both vanish. The first makes w constant throughout the connected plate. The second, because P4 makes h positive, forces that constant to be zero. The two solutions are the same.

7. The result

Under P1 to P5, a plate with in-plane conductivity kr, normal conductivity kz and thickness t has the same temperature at every point of its heated face as an isotropic plate with

k = √(kr kz) and tₑ = t √(kr/kz),   (12)

when the source, the outline and the back coefficient h are unchanged.

Inside the plates, the temperature at depth z in the original equals the temperature at depth s z in the equivalent. The two back faces therefore have the same temperature as well. Any quantity formed from the face temperature and the power, such as the peak rise or the mean rise of the source per watt, is common to both plates.

Predict. Form the quotient tₑ/k and the product k tₑ. What does each of them mean for the original plate?

Using tₑ = s t with k = kz s in the first and k = kr/s in the second, we find

tₑ/k = t/kz and k tₑ = kr t.   (13)

The quotient is the resistance of unit area to heat flowing straight through the plate. The product is the conductance of a square of the plate to heat flowing along it. The equivalent plate preserves both. Conversely, multiplying the two relations gives tₑ² = t² kr/kz, and dividing the second by the first gives k² = kr kz, so (13) returns (12).

8. A direct solution as a check

Take a rectangular outline, −b ≤ x ≤ b and 0 ≤ y ≤ ℓ, with area A = 2bℓ. Apply a flux density q = Q cos λx of amplitude Q, where λ is one of the wavenumbers λₙ = nπ/b with n = 1, 2, 3, … We solve the original problem, without stretching, by setting

θ = f(z) cos λx.

This field meets (4), because it does not depend on y and because sin λₙb = 0. Equation (1) reduces to

d²f/dz² = μ² f, with μ = λ √(kr/kz).

Predict. Which combination of cosh μ(t − z) and sinh μ(t − z) satisfies the back condition?

With a constant C, it is

f(z) = C [cosh μ(t − z) + (h/(kz μ)) sinh μ(t − z)].

Differentiating gives

−kz df/dz = C [kz μ sinh μ(t − z) + h cosh μ(t − z)].

At z = t these two expressions equal C and hC, as (3) requires. At z = 0 the second must equal Q, by (2). Define the face response Z as the temperature amplitude per unit flux amplitude, Z = f(0)/Q. Dividing the first expression by the second at z = 0 removes C and gives

Z = (kz μ + h tanh μt) / [kz μ (kz μ tanh μt + h)].

The conductivities and the thickness enter through two combinations, kz μ = kλ and μt = λtₑ. Hence

Z(λ) = (kλ + h tanh λtₑ) / [kλ (kλ tanh λtₑ + h)].   (14)

For an isotropic plate μ = λ, and the same calculation with conductivity k and thickness tₑ gives (14) directly. This confirms (12) for each cosine.

For a uniform flux, n = 0, the temperature is linear in z. The rise is Q/h at the back face, and a further Qt/kz is added across the plate. The response is

Z₀ = t/kz + 1/h = tₑ/k + 1/h,   (15)

which is also the limit of (14) as λ → 0.

Predict. Could a different isotropic plate, with the same outline and the same h, reproduce the face temperature for every source?

Such a plate, with conductivity k′ and thickness t′, would have to give the same response for every n. As λ → ∞, tanh λtₑ tends to 1, and (14) shows that λZ tends to 1/k. For the other plate the limit is 1/k′, so k′ = k. Equality of the uniform responses (15) then requires t′/k = tₑ/k, so t′ = tₑ. The pair (12) is the one pair that serves for all sources on this outline.

9. The resistance of a strip source

On the same rectangle, let a power P enter uniformly through the strip −a ≤ x ≤ a, which runs the full length ℓ, with a < b. The flux density is P/(2aℓ) on the strip and zero elsewhere. It is even in x, so it has the cosine series

q(x) = P/A + Σ qₙ cos λₙx,

where Σ runs over n = 1, 2, 3, … The cosines are orthogonal on −b ≤ x ≤ b, and the square of each has the integral b. The coefficients are therefore

qₙ = (1/b) (P/(2aℓ)) (2 sin λₙa)/λₙ = 2 (P/A) Sₙ, with Sₙ = (sin λₙa)/(λₙa).

The problem is linear, so each term of the flux produces its own term of the temperature:

θ(x, 0) = (P/A) [Z₀ + 2 Σ Sₙ Z(λₙ) cos λₙx].

Predict. What is the mean of cos λₙx over the strip, and what sign will the terms of the mean temperature have?

The mean is (sin λₙa)/(λₙa), which is Sₙ again. Each term of the mean temperature thus contains Sₙ², and none is negative. Define the resistance R as the mean temperature rise of the strip divided by P. Then

R = R₀ + Rs, with R₀ = Z₀/A and Rs = (2/A) Σ Sₙ² Z(λₙ).   (16)

Here R₀ is the one-dimensional resistance, the value for a power spread over the whole face. The remainder Rs is the spreading resistance. By (15), R₀ does not depend on kr.

To evaluate the series we need a bound on the terms that are left out. Write u = kλ/h and τ = tanh λtₑ. Equation (14) becomes kλZ = (u + τ)/(uτ + 1), and

1/τ − (u + τ)/(uτ + 1) = (1 − τ²)/[τ (uτ + 1)],

which is positive because 0 < τ < 1. Hence Z < (coth λtₑ)/(kλ). In addition, Sₙ² ≤ 1/(λₙa)², the function coth decreases with its argument, and the sum of 1/n³ over n > N is less than the corresponding integral from N to infinity, 1/(2N²). Stopping the series after N terms therefore leaves out less than

ΔR = b³ coth(Nπtₑ/b) / (π³ a² k A N²).   (17)

10. The two conductivities of a superlattice

Consider a stack of alternating sublayers with thicknesses d₁ and d₂ and period d = d₁ + d₂. Two further premises define the model.

P6. Each sublayer obeys Fourier's law with a constant isotropic conductivity, k₁ or k₂. Each interface has a resistance r per unit area, meaning that the temperature falls by r jz across it, and it carries no heat along itself.

P7. The stack is replaced by a homogeneous plate whose kr and kz reproduce the heat flow of one period under a uniform in-plane gradient and under a uniform normal flux.

Predict. In which direction do the conductances of the sublayers add, and in which do their resistances add? Where does r enter?

Under a uniform in-plane gradient of magnitude G, both sublayers have the same gradient and no heat crosses the interfaces. One period carries the heat flow (k₁d₁ + k₂d₂) G per unit width. Equating this to kr d G gives

kr = (k₁d₁ + k₂d₂)/d.   (18)

This holds for every direction in the plane, so the homogeneous plate is transversely isotropic.

Under a uniform normal flux, the same jz passes through two sublayers and two interfaces in each period. The temperature drops add up to jz (d₁/k₁ + d₂/k₂ + 2r). Equating this to jz d/kz gives

kz = d/(d₁/k₁ + d₂/k₂ + 2r).   (19)

Divide (18) by (19), and use d₁² + d₂² = d² − 2d₁d₂ together with k₁/k₂ + k₂/k₁ − 2 = (k₁ − k₂)²/(k₁k₂). The result is

s² = kr/kz = 1 + d₁d₂ (k₁ − k₂)²/(d² k₁k₂) + 2r kr/d.   (20)

For r ≥ 0 neither added term is negative. The equivalent plate of such a stack is at least as thick as the stack itself.

11. Numerical illustration: a silicon-germanium superlattice on a cold plate

For the sublayers we take the compiled bulk conductivities k₁ = 130 W/(m K) for silicon and k₂ = 58 W/(m K) for germanium (Ioffe Institute), and we assume that they hold within each sublayer. The other assumed parameters of the model are the sublayer thicknesses d₁ = 20 nm and d₂ = 20 nm, the interface resistance r = 2 × 10⁻⁹ m² K/W, and the back coefficient h = 10⁷ W/(m² K). All the results below belong to this model.

The layer has thickness t = 2 μm, half-width b = 20 μm and length ℓ = 100 μm. A strip of half-width a = 1 μm delivers P = 100 mW to its free face.

Equations (18) and (19) give

kr = 94 W/(m K) and kz = 8.89 W/(m K).

In (20) the contrast between the sublayers contributes 0.172 and the interfaces contribute 9.40, so the interfaces supply the larger part of the anisotropy. The ratio is kr/kz = 10.6, and the stretch factor is s = 3.25. By (12), the equivalent isotropic plate has

k = 28.9 W/(m K) and tₑ = 6.50 μm.

The face area is A = 4000 μm². Equation (15) gives Z₀ = 3.25 × 10⁻⁷ m² K/W. Summing (16) over N = 200 terms, with the responses (14), we obtain

R₀ = 81.2 K/W, Rs = 282 K/W and R = 364 K/W.

By (17), the omitted terms amount to less than 0.056 K/W. The spreading resistance is the larger of the two parts. The mean temperature of the strip lies PR = 36.4 K above that of the cold plate.

Predict. Suppose that you adopt k = √(kr kz) but forget to stretch the thickness. Does the one-dimensional resistance come out too high or too low?

It comes out too low, because t/k is smaller than t/kz by the factor s. With t in place of tₑ, equations (14) to (16) give a one-dimensional part of 42.3 K/W and a spreading part of 259 K/W. The mean rise would be 30.1 K, which is also too low. With both substitutions of (12), the isotropic plate of conductivity 28.9 W/(m K) and thickness 6.50 μm has the face temperature of the model superlattice at every point, and with it the mean strip rise of 36.4 K.